# Geometric-mean diffusivity from square-lattice duality for log-symmetric random rates: verification in Python

```python
# RESULT UNDER TEST: a walker on a square lattice (spacing a, equal site energies)
# crosses each bond at a frozen random rate w, equal in both directions. For
# independent bonds with ln(w) symmetric about ln(w0), the long-time diffusivity
# is D = a^2 w0, where w0 is the geometric mean of the rates.
# Symbols: g[axis] = rates of bonds leaving each site along +axis, in units of w0;
# A = effective rate tensor of a periodic cell, found by minimizing dissipation;
# u = (barrier half-width)/(k_B T); se = standard error of a sample mean.
import itertools
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.sparse import csc_matrix
from scipy.sparse.linalg import splu

rng = np.random.default_rng(20417)


def effective_tensor(g):
    """Solve the network under a unit mean gradient along each axis."""
    dim, shape, n = g.shape[0], g.shape[1:], g[0].size
    site = np.arange(n).reshape(shape)
    tail = site.ravel()
    rows, cols, vals = [], [], []
    source = np.zeros((n, dim))
    for axis in range(dim):
        head = np.roll(site, -1, axis).ravel()
        c = g[axis].ravel()
        rows += [tail, head, tail, head]
        cols += [tail, head, head, tail]
        vals += [c, c, -c, -c]
        source[head, axis] += c
        source[tail, axis] -= c
    entries = (np.concatenate(vals), (np.concatenate(rows), np.concatenate(cols)))
    laplacian = csc_matrix(entries, shape=(n, n))
    # One potential is fixed to zero to remove the constant mode.
    solver = splu(laplacian[1:, 1:].tocsc(), permc_spec="MMD_AT_PLUS_A",
                  diag_pivot_thresh=0.0, options={"SymmetricMode": True})
    phi = np.zeros((n, dim))
    phi[1:] = -solver.solve(source[1:])
    return np.diag([g[k].mean() for k in range(dim)]) + source.T @ phi / n


def log_rate(g):
    """Logarithm of the geometric mean of the eigenvalues of A."""
    sign, logdet = np.linalg.slogdet(effective_tensor(g))
    assert sign > 0
    return logdet / g.shape[0]


def mean_and_error(values):
    values = np.asarray(values)
    return values.mean(), values.std(ddof=1) / np.sqrt(len(values))


def walk_matrix(g, weight, k):
    """Master equation; each step along x carries a phase exp(+-ik)."""
    n = g[0].size
    site = np.arange(n).reshape(g.shape[1:])
    tail = site.ravel()
    matrix = np.zeros((n, n), dtype=complex)
    for axis in range(2):
        head = np.roll(site, -1, axis).ravel()
        c = g[axis].ravel()
        phase = np.exp(1j * k) if axis == 0 else 1.0
        matrix[tail, head] += c / weight[tail] * phase
        matrix[head, tail] += c / weight[head] * np.conj(phase)
        matrix[tail, tail] -= c / weight[tail]
        matrix[head, head] -= c / weight[head]
    return matrix


def walk_diffusivity(g, weight, time, k=1e-3):
    """<x^2>/(2t) of the actual walk, started in equilibrium."""
    start = weight / weight.sum()
    propagated = expm(walk_matrix(g, weight, k) * time).sum(axis=1)
    return -np.log((start @ propagated).real) / (k * k * time)


# Parameters of the example (round values).
spacing_nm, mean_barrier, half_width = 0.27, 0.80, 0.15
attempt, temperature = 1.0e13, 900.0
site_half_width, apical_excess = 0.10, 0.25
kb = constants.k / constants.e
thermal = kb * temperature
u = half_width / thermal

# The walk itself against the spectral and variational formulas.
g = np.exp(u * rng.uniform(-1, 1, (2, 6, 6)))
n_sites = 36
equal = np.ones(n_sites)
tensor = effective_tensor(g)
eigenvalue, mode = np.linalg.eigh(-walk_matrix(g, equal, 0.0).real)
drift = (g[0] - np.roll(g[0], 1, axis=0)).ravel()
power = (mode.T @ drift)[1:] ** 2 / n_sites
lam = eigenvalue[1:]


def spectral_diffusivity(time):
    memory = 1 - (1 - np.exp(-lam * time)) / (lam * time)
    return g[0].mean() - np.sum(power / lam * memory)


for time in (0.1, 1.0, 10.0):
    assert abs(walk_diffusivity(g, equal, time) / spectral_diffusivity(time) - 1) < 1e-3
walk_short = walk_diffusivity(g, equal, 1e-3)
walk_long = walk_diffusivity(g, equal, 1e4)
assert abs(walk_short / g[0].mean() - 1) < 2e-2
assert abs(walk_long / tensor[0, 0] - 1) < 3e-3
weight = np.exp(-site_half_width / thermal * rng.uniform(-1, 1, n_sites))
walk_sites = walk_diffusivity(g, weight, 1e4)
formula_sites = tensor[0, 0] / weight.mean()
assert abs(walk_sites / formula_sites - 1) < 3e-3

# Duality of a single sample: bonds of the dual lattice cross the original bonds.
dual = np.array([np.roll(1 / g[1], -1, axis=0), np.roll(1 / g[0], -1, axis=1)])
dual_tensor = effective_tensor(dual)
duality_error = np.max(np.abs(dual_tensor - tensor / np.linalg.det(tensor)))
assert duality_error < 1e-10

# Every configuration of a 2x2 periodic cell with two equally likely rates.
logs, xx_values = [], []
for signs in itertools.product((-1, 1), repeat=8):
    small = effective_tensor(np.exp(u * np.array(signs, float).reshape(2, 2, 2)))
    logs.append(0.5 * np.log(np.linalg.det(small)))
    xx_values.append(small[0, 0])
logs = np.sort(logs)
assert abs(logs.mean()) < 1e-10
assert np.max(np.abs(logs + logs[::-1])) < 1e-9

# Independent uniform barriers: value, and spread as the cell grows.
spread, value = {}, {}
for size, count in ((10, 300), (20, 300), (40, 80)):
    tensors = [effective_tensor(np.exp(u * rng.uniform(-1, 1, (2, size, size))))
               for _ in range(count)]
    value[size] = mean_and_error([0.5 * np.log(np.linalg.det(t)) for t in tensors])
    spread[size] = np.std([np.log(t[0, 0]) for t in tensors], ddof=1)
    assert abs(value[size][0]) < 4.5 * value[size][1]
assert 1.4 < spread[10] / spread[20] < 2.9
assert 1.4 < spread[20] / spread[40] < 2.9
large = effective_tensor(np.exp(u * rng.uniform(-1, 1, (2, 160, 160))))
assert np.max(np.abs(large - np.eye(2))) < 0.04

# Activation energy from the same barriers at two temperatures.
t_low, t_high = 800.0, 1000.0
beta_low, beta_high = 1 / (kb * t_low), 1 / (kb * t_high)
slopes = []
for _ in range(30):
    barrier = mean_barrier + half_width * rng.uniform(-1, 1, (2, 40, 40))
    cold, hot = log_rate(np.exp(-beta_low * barrier)), log_rate(np.exp(-beta_high * barrier))
    slopes.append((hot - cold) / (beta_low - beta_high))
activation, activation_se = mean_and_error(slopes)
assert abs(activation - mean_barrier) < 4.5 * activation_se


def uniform_average(x):
    return quad(lambda s: 0.5 * np.exp(x * s), -1, 1)[0]


arithmetic = uniform_average(u)
harmonic = 1 / uniform_average(-u)
arithmetic_activation = mean_barrier + np.log(
    uniform_average(half_width * beta_high) / uniform_average(half_width * beta_low)
) / (beta_low - beta_high)

# Skewed two-rate mixtures: fast bonds have probability p.
mixture = {}
for p in (0.3, 0.7):
    mixture[p] = mean_and_error([
        log_rate(np.exp(u * np.where(rng.random((2, 40, 40)) < p, 1.0, -1.0)))
        for _ in range(40)])
skew_log = mixture[0.3][0] - (2 * 0.3 - 1) * u
assert abs(skew_log) > 5 * mixture[0.3][1]
assert abs(mixture[0.3][0] + mixture[0.7][0]) < 4.5 * np.hypot(mixture[0.3][1], mixture[0.7][1])


def shared_rates(size, around):
    """Four bonds share one barrier, around alternate plaquettes or sites."""
    v = rng.uniform(-1, 1, (size, size))
    i, j = np.indices((size, size))
    even = (i + j) % 2 == 0
    if around == "plaquette":
        other = (np.roll(v, 1, axis=1), np.roll(v, 1, axis=0))
    else:
        other = (np.roll(v, -1, axis=0), np.roll(v, -1, axis=1))
    return np.exp(u * np.array([np.where(even, v, o) for o in other]))


loop_small = mean_and_error([log_rate(shared_rates(20, "plaquette")) for _ in range(200)])
loop = mean_and_error([log_rate(shared_rates(40, "plaquette")) for _ in range(60)])
star = mean_and_error([log_rate(shared_rates(40, "site")) for _ in range(60)])
assert abs(loop[0]) > 5 * loop[1]
assert abs(loop[0] + star[0]) < 4.5 * np.hypot(loop[1], star[1])

# Simple cubic lattice with the same symmetric distribution.
cubic = {}
for size, count in ((6, 40), (10, 12)):
    cubic[size] = mean_and_error([
        log_rate(np.exp(u * rng.uniform(-1, 1, (3, size, size, size))))
        for _ in range(count)])
assert cubic[10][0] > 5 * cubic[10][1]

# Numbers of the example.
w0 = attempt * np.exp(-mean_barrier / thermal)
diffusivity = (spacing_nm * 1e-7) ** 2 * w0
site_factor = 1 / uniform_average(site_half_width / thermal)
apical_ratio = np.exp(-apical_excess / thermal)
quantum = constants.h * attempt / constants.e
tunnelling = (quantum / thermal) ** 2 / 24

print(f"lattice spacing: {spacing_nm:.2f} nm")
print(f"mean barrier: {mean_barrier:.2f} eV")
print(f"barrier half-width: {half_width:.2f} eV")
print(f"attempt frequency: {attempt:.1e} 1/s")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy: {thermal:.5f} eV")
print(f"u = half-width / thermal energy: {u:.4f} (no unit)")
print(f"fastest rate / slowest rate: {np.exp(2 * u):.1f} (no unit)")
print(f"geometric-mean rate w0: {w0:.4e} 1/s")
print(f"diffusivity D: {diffusivity:.4e} cm2/s")
print(f"diffusivity D, converted: {diffusivity * 1e16:.4e} angstrom2/s")
print(f"arithmetic mean / w0: {arithmetic:.4f} (no unit)")
print(f"harmonic mean / w0: {harmonic:.4f} (no unit)")
print("-- one 6x6 periodic sample, rates in units of w0 --")
print(f"walk, short time: {walk_short:.4f}; mean x-bond rate: {g[0].mean():.4f}")
print(f"walk, time 1/w0: {walk_diffusivity(g, equal, 1.0):.4f}; spectral: {spectral_diffusivity(1.0):.4f}")
print(f"walk, long time: {walk_long:.4f}; variational A_xx: {tensor[0, 0]:.4f}")
print(f"walk with site energies: {walk_sites:.4f}; formula: {formula_sites:.4f}")
print(f"det A: {np.linalg.det(tensor):.4f}; det A of dual: {np.linalg.det(dual_tensor):.4f}")
print(f"largest error of duality identity: {duality_error:.1e}")
print("-- all 256 two-rate configurations of the 2x2 cell --")
print(f"mean of (1/2) ln det A: {logs.mean():.1e}; mean A_xx/w0: {np.mean(xx_values):.4f}")
print("-- independent uniform barriers, square lattice --")
for size in (10, 20, 40):
    print(f"cell {size} ({size * spacing_nm:.1f} nm): mean (1/2) ln det A = {value[size][0]:+.4f}"
          f", se {value[size][1]:.4f}; spread of ln A_xx {spread[size]:.4f}")
print(f"one 160x160 cell: A_xx {large[0, 0]:.4f}, A_yy {large[1, 1]:.4f}, A_xy {large[0, 1]:+.4f} (w0)")
print(f"activation energy, {t_low:.0f} to {t_high:.0f} K: {activation:.5f} eV, se {activation_se:.5f} eV")
print(f"activation energy of arithmetic mean: {arithmetic_activation:.5f} eV")
print("-- where the geometric mean fails (ratios have no unit) --")
print(f"30% fast bonds: D / geometric-mean D = {np.exp(skew_log):.4f}, se of log {mixture[0.3][1]:.4f}")
print(f"ln(w*/w0), 30% fast: {mixture[0.3][0]:+.4f}; 70% fast: {mixture[0.7][0]:+.4f}")
print(f"barriers shared around plaquettes: D/(a^2 w0) = {np.exp(loop[0]):.4f}, se of log {loop[1]:.4f}")
print(f"same, cell 20: {np.exp(loop_small[0]):.4f}; shift to cell 40: {np.exp(loop[0]) - np.exp(loop_small[0]):+.4f}")
print(f"barriers shared around sites: D/(a^2 w0) = {np.exp(star[0]):.4f}, se of log {star[1]:.4f}")
print(f"simple cubic, cell 10: D/(a^2 w0) = {np.exp(cubic[10][0]):.4f}, se of log {cubic[10][1]:.4f}")
print(f"simple cubic, cell 6: {np.exp(cubic[6][0]):.4f}; shift to cell 10: {np.exp(cubic[10][0]) - np.exp(cubic[6][0]):+.4f}")
print("-- other neglected effects in the example --")
print(f"site-energy half-width: {site_half_width:.2f} eV; factor on D at fixed saddle energies: {site_factor:.4f}")
print(f"extra barrier to apical sites: {apical_excess:.2f} eV; hop rate / w0: {apical_ratio:.4f}")
print(f"attempt quantum: {quantum:.4f} eV; leading tunnelling gain: {100 * tunnelling:.2f} %")
print("finished without a failed check")
```

Output:

```
lattice spacing: 0.27 nm
mean barrier: 0.80 eV
barrier half-width: 0.15 eV
attempt frequency: 1.0e+13 1/s
temperature: 900 K
thermal energy: 0.07756 eV
u = half-width / thermal energy: 1.9341 (no unit)
fastest rate / slowest rate: 47.9 (no unit)
geometric-mean rate w0: 3.3128e+08 1/s
diffusivity D: 2.4150e-07 cm2/s
diffusivity D, converted: 2.4150e+09 angstrom2/s
arithmetic mean / w0: 1.7510 (no unit)
harmonic mean / w0: 0.5711 (no unit)
-- one 6x6 periodic sample, rates in units of w0 --
walk, short time: 1.6317; mean x-bond rate: 1.6345
walk, time 1/w0: 1.1527; spectral: 1.1527
walk, long time: 1.0508; variational A_xx: 1.0507
walk with site energies: 0.9018; formula: 0.9018
det A: 1.0996; det A of dual: 0.9094
largest error of duality identity: 4.4e-16
-- all 256 two-rate configurations of the 2x2 cell --
mean of (1/2) ln det A: -5.0e-16; mean A_xx/w0: 2.1352
-- independent uniform barriers, square lattice --
cell 10 (2.7 nm): mean (1/2) ln det A = +0.0077, se 0.0056; spread of ln A_xx 0.1218
cell 20 (5.4 nm): mean (1/2) ln det A = +0.0025, se 0.0026; spread of ln A_xx 0.0578
cell 40 (10.8 nm): mean (1/2) ln det A = +0.0037, se 0.0029; spread of ln A_xx 0.0306
one 160x160 cell: A_xx 1.0059, A_yy 0.9905, A_xy +0.0009 (w0)
activation energy, 800 to 1000 K: 0.79933 eV, se 0.00052 eV
activation energy of arithmetic mean: 0.72062 eV
-- where the geometric mean fails (ratios have no unit) --
30% fast bonds: D / geometric-mean D = 0.7314, se of log 0.0072
ln(w*/w0), 30% fast: -1.0864; 70% fast: +1.0937
barriers shared around plaquettes: D/(a^2 w0) = 0.8720, se of log 0.0071
same, cell 20: 0.8694; shift to cell 40: +0.0026
barriers shared around sites: D/(a^2 w0) = 1.1471, se of log 0.0059
simple cubic, cell 10: D/(a^2 w0) = 1.2129, se of log 0.0075
simple cubic, cell 6: 1.2255; shift to cell 10: -0.0126
-- other neglected effects in the example --
site-energy half-width: 0.10 eV; factor on D at fixed saddle energies: 0.7686
extra barrier to apical sites: 0.25 eV; hop rate / w0: 0.0398
attempt quantum: 0.0414 eV; leading tunnelling gain: 1.18 %
finished without a failed check
```
